# Two electron-EDM operators: equal totals, unequal orbital contributions: verification in Python

```python
# RESULT UNDER TEST (atomic units, electron EDM d = 1, electron charge -1)
#   W1 = -sum beta Sigma.E          internal-field form, E = grad(potential energy)
#   W2 = 2 i c sum beta gamma5 p^2  p^2 form
#   W1 - W2 = -i [A, H],  A = sum beta Sigma.p
# The expectation values agree for eigenstates of H if E is the whole field.
# They also agree in total, but not by orbital, for a relaxed determinant.
#
# Space: j = 1/2, m = 1/2. Components: upper s, upper p, lower s, lower p.
# An s part multiplies a spin-up spinor chi, a p part multiplies sigma.rhat chi.
# Lower components carry a factor i, which makes every matrix real.
# Sigma.p = -i D, with D: s -> f' - f/r (p part), p -> f' + f/r (s part).
# A = -i B, where B = beta D is real and antisymmetric.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants
from scipy.linalg import eigh, lu_factor, lu_solve
from scipy.special import erf

c = 1.0 / constants.fine_structure
Z, E0, RMS, NB = 80.0, 5.0, 1.0e-4, 20
SWAP = [1, 0, 3, 2]
BETA = np.array([1.0, 1.0, -1.0, -1.0])
TZ = np.array([1.0, -1.0, 1.0, -1.0])
TOL = 0.01   # allowed mismatch in D/d between forms; basis error of D/d itself is near 1


# ---------- angular factors by direct quadrature of 1/r12 and its gradient
def check_angular(r1, r2):
    x, wx = leg.leggauss(30)
    phi = 2 * np.pi * np.arange(32) / 32
    t1, t2 = x[:, None, None], x[None, :, None]
    s1, s2 = np.sqrt(1 - t1**2), np.sqrt(1 - t2**2)
    dx = r1 * s1 - r2 * s2 * np.cos(phi)
    dy = -r2 * s2 * np.sin(phi)
    dz = r1 * t1 - r2 * t2
    dist = np.sqrt(dx**2 + dy**2 + dz**2)
    gx, gz = -dx / dist**3, -dz / dist**3
    weight = wx[:, None, None] * wx[None, :, None] / (4 * 32)
    radial = s1 * gx + t1 * gz
    found = [np.sum(weight * q) for q in (
        t1 * t2 / dist, radial, gz * t2, (2 * t1 * radial - gz) * t2)]
    if r1 > r2:
        g1, dg0, dg1 = r2 / r1**2, -1 / r1**2, -2 * r2 / r1**3
    else:
        g1, dg0, dg1 = r1 / r2**2, 0.0, 1 / r2**2
    formula = [g1 / 9, dg0, (dg1 + 2 * g1 / r1) / 9, (dg1 - 2 * g1 / r1) / 9]
    assert np.allclose(found, formula, atol=1e-9)


check_angular(1.0, 0.4)
check_angular(0.4, 1.0)

# ---------- radial panels, cumulative integration, two-electron kernels
NN = 12
nodes, gw = leg.leggauss(NN)
anti = np.column_stack([leg.legval(nodes, leg.legint(row, lbnd=-1))
                        for row in np.eye(NN)])
intmat = anti @ np.linalg.inv(leg.legvander(nodes, NN - 1))
edges = np.concatenate([[0.0], np.geomspace(1e-6, 1.0, 32)])
half = np.diff(edges) / 2
mid = (edges[1:] + edges[:-1]) / 2
r = (mid[:, None] + half[:, None] * nodes).ravel()
w = (half[:, None] * gw).ravel()
NG = r.size
cum = np.zeros((NG, NG))
for k in range(half.size):
    rows = slice(NN * k, NN * (k + 1))
    cum[rows, :NN * k] = w[:NN * k]
    cum[rows, rows] = half[k] * intmat
rest = w[None, :] - cum
rc, rr = r[:, None], r[None, :]
K0 = cum / rc + rest / rr                       # 1/r_greater
K1 = cum * rr / rc**2 + rc * rest / rr**2       # r_less/r_greater^2
dK0 = -cum / rc**2                              # derivatives in first radius
dK1 = -2 * cum * rr / rc**3 + rest / rr**2

# ---------- kinetically balanced Gaussian basis, orthonormal in each component
zeta = np.geomspace(60.0, 6.0e8, NB)
gauss = np.exp(-zeta * rc**2)
fs = rc * gauss
fp = rc**2 * gauss
ft = (3 * rc - 2 * zeta * rc**3) * gauss
dft = (-10 * zeta * rc**2 + 4 * zeta**2 * rc**4) * gauss
N = 4 * NB
F = np.zeros((4, NG, N))
DF = np.zeros((4, NG, N))
for comp, (f, df) in enumerate([(fs, -2 * zeta * fp), (fp, ft),
                                (ft, dft), (fp, ft)]):
    norm = np.sqrt(w @ f**2)
    f, df = f / norm, df / norm
    sval, svec = eigh(f.T @ (w[:, None] * f))
    orth = (svec / np.sqrt(sval)) @ svec.T
    cols = slice(comp * NB, (comp + 1) * NB)
    F[comp][:, cols] = f @ orth
    DF[SWAP[comp]][:, cols] = df @ orth


def integral(left, right, weight):
    return sum(a.T @ (weight[:, None] * b) for a, b in zip(left, right))


# ---------- one-electron matrices
zn = 1.5 / RMS**2
Vn = -Z * erf(np.sqrt(zn) * r) / r
dVn = (Z * erf(np.sqrt(zn) * r) / r**2
       - 2 * Z * np.sqrt(zn / np.pi) * np.exp(-zn * r**2) / r)
kin = c * integral(F[:2], DF[2:], w)
h0 = (kin + kin.T + integral(F, F, w * Vn)
      - 2 * c**2 * integral(F[2:], F[2:], w))
dip = integral(F, F[SWAP], w * r / 3)
psq = integral(DF[:2], DF[2:], w)
W2 = -2 * c * (psq + psq.T)
BF = BETA[:, None, None] * F
Bmat = integral(BF, DF, w)
spin = ((1 + 2 * TZ) / 3)[:, None, None]


def field_form(dV):
    return -integral(BF, F[SWAP], w * dV)


W1nuc = field_form(dVn)
W1ext = -E0 * integral(BF, spin * F, w)
W1one = W1nuc + W1ext


def pick(energy, vec):
    """Indices of 1s, 2s-like and 2p-like orbitals."""
    first = np.flatnonzero(energy > -c**2)[:3]
    weight = (vec[:NB]**2).sum(0) + (vec[3 * NB:]**2).sum(0)
    i, j = first[1], first[2]
    return (first[0], i, j) if weight[i] > weight[j] else (first[0], j, i)


# ---------- one electron: matrix elements between orbitals
en, vec = eigh(h0)
n1s, n2s, n2p = pick(en, vec)
gam = np.sqrt(1 - (Z / c)**2)
point1s = c**2 * (gam - 1)
point2p = c**2 * (np.sqrt((1 + gam) / 2) - 1)
assert abs(en[n1s] / point1s - 1) < 2e-3   # the finite nucleus shifts 1s
assert abs(en[n2p] / point2p - 1) < 1e-3
elements = {}
for name, i in (("1s-2p1/2", n1s), ("2s-2p1/2", n2s)):
    a, b = vec[:, i], vec[:, n2p]
    b = b * np.sign(a @ W2 @ b)
    x1, x2 = a @ W1nuc @ b, a @ W2 @ b
    comm = -(a @ Bmat @ b) * (en[n2p] - en[i])
    assert abs(x1 - x2 - comm) < 0.01 * max(abs(x1), abs(x2))
    elements[name] = (x1, x2, comm)
x1, x2, _ = elements["1s-2p1/2"]
assert abs(x1 - x2) > 0.1 * abs(x2)

# ---------- valence electron outside a frozen 1s^2 direct potential
core = F @ vec[:, n1s]
rho = (core**2).sum(0)
W1core = field_form(2 * dK0 @ rho)
h_core = h0 + integral(F, F, w * (2 * K0 @ rho))


def valence(field):
    e, u = eigh(h_core + field * dip)
    return u[:, pick(e, u)[1]]


v = valence(E0)
vh = valence(E0 / 2)
fc_p2 = -(v @ W2 @ v) / E0
fc_half = -(vh @ W2 @ vh) / (E0 / 2)
fc_full = -(v @ (W1one + W1core) @ v) / E0
fc_nocore = -(v @ W1one @ v) / E0
fc_nodirect = -(v @ (W1nuc + W1core) @ v) / E0
assert abs(fc_full - fc_p2) < TOL
assert abs(fc_half / fc_p2 - 1) < 0.03
assert abs(fc_nocore - fc_p2) > 5 * TOL
assert abs(fc_nodirect - fc_p2) > 5 * TOL


# ---------- two electrons: Hartree-Fock
def two_body(occ):
    pot0, potx = np.zeros(NG), np.zeros(NG)
    exch = np.zeros((N, N))
    for col in occ.T:
        o = F @ col
        d0 = np.einsum('cg,cgn->gn', o, F)
        dx = np.einsum('cg,cgn->gn', o[SWAP], F)
        exch += d0.T @ (w[:, None] * (K0 @ d0))
        exch += dx.T @ (w[:, None] * (K1 @ dx)) / 9
        pot0 += K0 @ (o**2).sum(0)
        potx += K1 @ (o * o[SWAP]).sum(0) / 9
    g = integral(F, F, w * pot0) + integral(F, F[SWAP], w * potx) - exch
    return (g + g.T) / 2


def scf(field, occ):
    for _ in range(60):
        fock = h0 + field * dip + two_body(occ)
        e, u = eigh(fock)
        chosen = pick(e, u)[:2]
        new = u[:, list(chosen)]
        change = np.abs(new @ new.T - occ @ occ.T).max()
        occ = new
        if change < 1e-10:
            break
    assert change < 1e-6
    return occ, e, u, fock, chosen


occ_free, _, _, fock_free, _ = scf(0.0, vec[:, [n1s, n2s]])
occ_hf, e_hf, U, _, chosen = scf(E0, occ_free)
eu, uu = eigh(fock_free + E0 * dip)
occ_un = uu[:, list(pick(eu, uu)[:2])]


def determinant(occ):
    m = np.outer(occ[:, 0], occ[:, 1])
    return (m - m.T) / np.sqrt(2)


def one(C, op):
    return 2 * np.sum(C * (op @ C))


def mutual(C, sign):
    """Minus the expectation of sum sign Sigma.E from the other electron."""
    P = F.reshape(4 * NG, N)
    psi = (P @ C @ P.T).reshape(4, NG, 4, NG)
    left = sign[:, None, None, None] * psi
    a0 = (left[SWAP] * psi).sum((0, 2)) if np.all(sign == 1) else \
        (left * psi[SWAP]).sum((0, 2))
    bx = (left * psi[:, :, SWAP]).sum(2)
    bz = np.tensordot(TZ, bx, axes=1)
    kernel = dK0 * a0 + (dK1 * bx.sum(0) + 2 * K1 / rc * bz) / 9
    return -2 * w @ kernel.sum(1)


def forms(C):
    """(atomic dipole)/d: full field form, without e-e field, p^2 form."""
    base = one(C, W1one)
    return (-(base + mutual(C, BETA)) / E0, -base / E0, -one(C, W2) / E0)


def pair_field(a, b, p, q):
    d0, dx = (p * q).sum(0), (p[SWAP] * q).sum(0)
    ab = BETA[:, None] * a * b
    abx = BETA[:, None] * a * b[SWAP]
    tail = ab.sum(0) * (dK1 @ dx) + 2 * (TZ @ ab) * (K1 @ dx) / r
    return -w @ (abx.sum(0) * (dK0 @ d0) + tail / 9)


C_hf, C_un = determinant(occ_hf), determinant(occ_un)
hf, un = forms(C_hf), forms(C_un)
orbital = []
for k in (0, 1):
    ck = occ_hf[:, k]
    ok, ol = F @ ck, F @ occ_hf[:, 1 - k]
    ee = pair_field(ok, ok, ol, ol) - pair_field(ok, ol, ol, ok)
    orbital.append((-(ck @ W1one @ ck + ee) / E0, -(ck @ W2 @ ck) / E0))
assert abs(orbital[0][0] + orbital[1][0] - hf[0]) < 1e-5
assert abs(hf[0] - hf[2]) < TOL
gap_orb = [f1 - f2 for f1, f2 in orbital]
assert min(abs(g) for g in gap_orb) > 5 * abs(hf[0] - hf[2])

# ---------- two electrons: full configuration interaction in the j=1/2 space
FM = F @ U
hm = U.T @ (h0 + E0 * dip) @ U
ia, ib = np.triu_indices(N)
R0 = sum(FM[q][:, ia] * FM[q][:, ib] for q in range(4))
RX = sum(FM[SWAP[q]][:, ia] * FM[q][:, ib] for q in range(4))
eri = R0.T @ (w[:, None] * (K0 @ R0))
eri += RX.T @ (w[:, None] * (K1 @ RX)) / 9
idx = np.zeros((N, N), dtype=np.int32)
idx[ia, ib] = idx[ib, ia] = np.arange(ia.size)
a, b = np.triu_indices(N, 1)
ac, bc = a[:, None], b[:, None]
H = eri[idx[ac, a], idx[bc, b]]
H -= eri[idx[ac, b], idx[bc, a]]
del eri, R0, RX
H += hm[ac, a] * (bc == b)
H += hm[bc, b] * (ac == a)
H -= hm[ac, b] * (bc == a)
H -= hm[bc, a] * (ac == b)
H = (H + H.T) / 2
i, j = sorted(chosen)
start = int(np.flatnonzero((a == i) & (b == j))[0])
E_hf = H[start, start]


def nearest_state(matrix, k):
    """Inverse iteration from the Hartree-Fock determinant k."""
    lu = lu_factor(matrix - matrix[k, k] * np.eye(len(matrix)))
    x = np.zeros(len(matrix))
    x[k] = 1.0
    for _ in range(12):
        x = lu_solve(lu, x)
        x /= np.linalg.norm(x)
    energy = x @ matrix @ x
    assert np.linalg.norm(matrix @ x - energy * x) < 1e-4
    assert abs(x[k]) > 0.9
    return energy, x


def to_basis(x):
    m = np.zeros((N, N))
    m[a, b] = x / np.sqrt(2)
    return U @ (m - m.T) @ U.T


E_ci, x_ci = nearest_state(H, start)
C_ci = to_basis(x_ci)
ci = forms(C_ci)
assert abs(ci[0] - ci[2]) < TOL
assert abs(ci[1] - ci[2]) > 5 * abs(ci[0] - ci[2])

# Without beta the total internal-field expectation value must vanish.
S_one = -integral(F, F[SWAP], w * dVn) - E0 * integral(F, spin * F, w)
schiff = -(one(C_ci, S_one) + mutual(C_ci, np.ones(4))) / E0
assert abs(schiff) < TOL

# Positive-energy (no-pair) space of the Hartree-Fock orbitals.
good = np.flatnonzero((e_hf[a] > -c**2) & (e_hf[b] > -c**2))
E_np, x_small = nearest_state(H[np.ix_(good, good)],
                              int(np.flatnonzero(good == start)[0]))
x_np = np.zeros(a.size)
x_np[good] = x_small
nopair = forms(to_basis(x_np))

# Unrelaxed determinant: the mismatch must equal the commutator expectation.
x_un = np.sqrt(2) * (U.T @ C_un @ U)[a, b]
Y = to_basis(H @ x_un)
comm_un = 4 * np.sum(C_un * (Bmat @ Y)) / E0
gap_un = un[0] - un[2]
assert abs(gap_un) > 5 * abs(hf[0] - hf[2])
assert abs(gap_un - comm_un) < 0.1 * abs(gap_un)

# ---------- output
print(f"nuclear charge Z = {Z:.0f}, rms nuclear radius = {RMS:.1e} bohr")
print(f"external field = {E0:.1f} a.u., speed of light = {c:.4f} a.u.")
print(f"Gaussians per component = {NB}, two-electron states = {a.size}")
print("ONE ELECTRON, energies in hartree")
print(f"1s {en[n1s]:.3f}, 2s {en[n2s]:.3f}, 2p1/2 {en[n2p]:.3f}")
print(f"point nucleus: 1s {point1s:.3f}, 2p1/2 {point2p:.3f}")
print("matrix elements divided by d, in a.u. of field")
for name, (x1, x2, cm) in elements.items():
    print(f"{name}: field form {x1:.2f}, p^2 form {x2:.2f}")
    print(f"{name}: difference {x1 - x2:.2f}, commutator {cm:.2f}")
print("ALL BELOW: (atomic dipole)/d, dimensionless, unless marked")
print("VALENCE ELECTRON OUTSIDE FROZEN 1s^2 DIRECT POTENTIAL")
print(f"p^2 form {fc_p2:.5f}, at half the field {fc_half:.5f}")
print(f"field form, whole field {fc_full:.5f}")
print(f"field form, core field dropped {fc_nocore:.5f}")
print(f"field form, direct external term dropped {fc_nodirect:.5f}")
print("TWO ELECTRONS 1s2s, J=1, M=1: RELAXED HARTREE-FOCK")
for name, (f1, f2) in zip(("1s", "2s"), orbital):
    print(f"{name} orbital: field form {f1:.5f}, p^2 form {f2:.5f}")
print(f"orbital differences: 1s {gap_orb[0]:.5f}, 2s {gap_orb[1]:.5f}")
print(f"total: field form {hf[0]:.5f}, p^2 form {hf[2]:.5f}")
print(f"total, field form without e-e field {hf[1]:.5f}")
print("UNRELAXED DETERMINANT")
print(f"total: field form {un[0]:.5f}, p^2 form {un[2]:.5f}")
print(f"difference {gap_un:.5f}, from commutator {comm_un:.5f}")
print("FULL CONFIGURATION INTERACTION, j=1/2 SPACE")
print(f"energy {E_ci:.5f} hartree, Hartree-Fock {E_hf:.5f} hartree")
print(f"total: field form {ci[0]:.5f}, p^2 form {ci[2]:.5f}")
print(f"total, field form without e-e field {ci[1]:.5f}")
print(f"total field form with beta replaced by 1: {schiff:.6f}")
print("NO-PAIR CONFIGURATION INTERACTION")
print(f"energy {E_np:.5f} hartree")
print(f"total: field form {nopair[0]:.5f}, p^2 form {nopair[2]:.5f}")
print("finished without a failed check")
```

Running it gives:

```
nuclear charge Z = 80, rms nuclear radius = 1.0e-04 bohr
external field = 5.0 a.u., speed of light = 137.0360 a.u.
Gaussians per component = 20, two-electron states = 3160
ONE ELECTRON, energies in hartree
1s -3530.300, 2s -904.519, 2p1/2 -904.831
point nucleus: 1s -3532.192, 2p1/2 -904.848
matrix elements divided by d, in a.u. of field
1s-2p1/2: field form 266789.68, p^2 form 155437.80
1s-2p1/2: difference 111351.88, commutator 111351.90
2s-2p1/2: field form 58726.33, p^2 form 58725.95
2s-2p1/2: difference 0.38, commutator -0.01
ALL BELOW: (atomic dipole)/d, dimensionless, unless marked
VALENCE ELECTRON OUTSIDE FROZEN 1s^2 DIRECT POTENTIAL
p^2 form 285.49769, at half the field 285.57385
field form, whole field 285.49940
field form, core field dropped 283.71273
field form, direct external term dropped 284.51509
TWO ELECTRONS 1s2s, J=1, M=1: RELAXED HARTREE-FOCK
1s orbital: field form 4.13937, p^2 form 2.47907
2s orbital: field form 374.01163, p^2 form 375.66964
orbital differences: 1s 1.66030, 2s -1.65801
total: field form 378.15101, p^2 form 378.14871
total, field form without e-e field 376.32324
UNRELAXED DETERMINANT
total: field form 101.58801, p^2 form 102.18976
difference -0.60175, from commutator -0.60229
FULL CONFIGURATION INTERACTION, j=1/2 SPACE
energy -4417.23335 hartree, Hartree-Fock -4417.23320 hartree
total: field form 378.30541, p^2 form 378.30311
total, field form without e-e field 376.47753
total field form with beta replaced by 1: 0.002315
NO-PAIR CONFIGURATION INTERACTION
energy -4417.23337 hartree
total: field form 378.30956, p^2 form 378.30718
finished without a failed check
```
